# Initial guesses and preconditioners in multishift Krylov solvers: a numerical check

```python
# Result under test: one Krylov sequence solves (A + sigma) x = b for many shifts
# sigma only if starting residuals are collinear and the preconditioned operators
# generate equal Krylov spaces.  An arbitrary common guess x0 leaves the true
# residual -sigma*x0; a naive preconditioner M solves (A + sigma*M) x = b instead.
# Allowed: solved-shift and deflation guesses, shift-invert M = A + tau, and
# polynomials p_sigma(z) = (g(z) - g(-sigma))/(z + sigma), with g(z) = z p(z).
# A: grid Hamiltonian (eV); b: normalized source; x: resolvent vector (1/eV).
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.linalg import eigh, cholesky, solve_triangular

TOL = 1e-10


def multishift(op, rhs, shifts, weights=None, maxit=2000, tol=TOL):
    """CG for op, with the shifted iterates carried along from zero guesses."""
    s = np.array(shifts, float)
    w = np.ones(len(s)) if weights is None else np.array(weights, float)
    X = np.zeros((len(s), len(rhs)))
    P = np.tile(rhs, (len(s), 1))
    r, p = rhs.copy(), rhs.copy()
    rho, pi = np.ones(len(s)), np.ones(len(s))
    rr = r @ r
    estimate = w * np.sqrt(rr)
    k = 0
    while k < maxit and estimate.max() > tol:
        q = op @ p
        a = rr / (p @ q)
        rho_new = rho + a * s * pi
        ratio = rho / rho_new
        X += (a * ratio)[:, None] * P
        r = r - a * q
        rr_new = r @ r
        beta = rr_new / rr
        P = r[None, :] / rho_new[:, None] + (beta * ratio**2)[:, None] * P
        pi = rho_new + beta * pi
        p = r + beta * p
        rho, rr = rho_new, rr_new
        k += 1
        estimate = w * np.sqrt(rr) / np.abs(rho)
    return X, k, estimate


def pcg(op, rhs, guess, Minv):
    """Ordinary preconditioned CG for one system."""
    x = guess.copy()
    r = rhs - op @ x
    z = Minv @ r
    p, rz, k = z.copy(), r @ z, 0
    while np.linalg.norm(r) > TOL and k < 2000:
        q = op @ p
        a = rz / (p @ q)
        x += a * p
        r -= a * q
        z = Minv @ r
        rz_new = r @ z
        p = z + rz_new / rz * p
        rz = rz_new
        k += 1
    return x, k


def krylov_basis(op, start, m):
    Q = [start / np.linalg.norm(start)]
    for _ in range(m - 1):
        v = op @ Q[-1]
        for _ in range(2):
            for q in Q:
                v = v - (q @ v) * q
        Q.append(v / np.linalg.norm(v))
    return np.array(Q).T


def space_sine(Q1, Q2):
    return np.linalg.norm(Q2 - Q1 @ (Q1.T @ Q2), 2)


def cosine(u, v):
    return abs(u @ v) / np.linalg.norm(u) / np.linalg.norm(v)


# Model Hamiltonian in eV and angstrom
side, h = 24, 0.5
kin = const.hbar**2 / (2 * const.m_e) / const.e * 1e20
lap = 2 * np.eye(side) - np.eye(side, k=1) - np.eye(side, k=-1)
T = kin / h**2 * (np.kron(lap, np.eye(side)) + np.kron(np.eye(side), lap))
grid = h * np.arange(1, side + 1)
gx, gy = [u.ravel() for u in np.meshgrid(grid, grid, indexing="ij")]
V = 30 * np.exp(-((gx - 5)**2 + (gy - 7)**2) / (2 * 1.5**2))
V += 10 * np.exp(-((gx - 9)**2 + (gy - 4)**2) / (2 * 1.0**2))
A = T + np.diag(V)
b = np.exp(-((gx - 4)**2 + (gy - 5)**2) / (2 * 0.8**2))
b /= np.linalg.norm(b)
n = len(b)
I = np.eye(n)
shifts = np.array([0.0, 2.0, 8.0, 32.0])
lam, U = eigh(A)
exact = np.array([U @ ((U.T @ b) / (lam + s)) for s in shifts])


def true_res(X):
    return np.array([np.linalg.norm(b - A @ x - s * x)
                     for s, x in zip(shifts, X)])


# Correct multishift CG, and collinearity of independent Galerkin residuals
X, it_plain, est = multishift(A, b, shifts)
res_plain = true_res(X)
assert res_plain.max() < 1e-8
assert np.allclose(X, exact, atol=1e-8)
m = 10
Q = krylov_basis(A, b, m)
H = Q.T @ A @ Q
ritz = np.linalg.eigvalsh(H)
Xm, _, _ = multishift(A, b, shifts, maxit=m)
r_seed = b - A @ (Q @ np.linalg.solve(H, Q.T @ b))
zetas = []
for s, xm in zip(shifts, Xm):
    xg = Q @ np.linalg.solve(H + s * np.eye(m), Q.T @ b)
    zeta = np.prod(ritz / (ritz + s))
    assert np.allclose(b - A @ xg - s * xg, zeta * r_seed, atol=1e-10)
    assert np.allclose(xm, xg, atol=1e-9)
    zetas.append(zeta)

# Warm start from a potential weaker by 5 percent
A_old = T + np.diag(0.95 * V)
x0 = np.linalg.solve(A_old, b)
r0 = b - A @ x0
D, it_warm, est_warm = multishift(A, r0, shifts)
X_warm = x0 + D
res_warm = true_res(X_warm)
assert est_warm.max() <= TOL
assert np.allclose(res_warm, shifts * np.linalg.norm(x0), atol=1e-8)
for s, x in zip(shifts, X_warm):
    assert np.allclose(b - A @ x - s * x, -s * x0, atol=1e-8)
old = [np.linalg.solve(A_old + s * I, b) for s in shifts]
old_res = [b - A @ x - s * x for s, x in zip(shifts, old)]
old_cos = [cosine(old_res[0], r) for r in old_res]
assert old_cos[-1] < 0.99

# Repair of an arbitrary common guess by a second multishift solve
D2, it_second, _ = multishift(A, x0, shifts, weights=shifts)
res_two = true_res(x0 + D - shifts[:, None] * D2)
assert res_two.max() < 1e-8

# Guess that solves one shifted system
tau = 4.0
B = np.linalg.inv(A + tau * I)
xt = B @ b
for s in shifts:
    assert np.allclose(b - A @ xt - s * xt, (tau - s) * xt, atol=1e-10)
Dt, it_tau, _ = multishift(A, xt, shifts, weights=np.abs(tau - shifts))
assert true_res(xt + (tau - shifts)[:, None] * Dt).max() < 1e-8

# Shift-dependent deflation guess with one common residual
nd = 10
Ud, ld = U[:, :nd], lam[:nd]
guesses = np.array([Ud @ ((Ud.T @ b) / (ld + s)) for s in shifts])
rd = b - Ud @ (Ud.T @ b)
for s, x in zip(shifts, guesses):
    assert np.allclose(b - A @ x - s * x, rd, atol=1e-10)
Dd, it_defl, _ = multishift(A, rd, shifts)
assert true_res(guesses + Dd).max() < 1e-8
assert it_defl < it_plain

# Naive use of a dimensionless kinetic preconditioner
c = 5.0
M = I + T / c
Minv = np.linalg.inv(M)
L = cholesky(M, lower=True)
Z = solve_triangular(L, A, lower=True)
A_sym = solve_triangular(L, Z.T, lower=True)
A_sym = (A_sym + A_sym.T) / 2
Y, it_naive, _ = multishift(A_sym, solve_triangular(L, b, lower=True), shifts)
X_prec = solve_triangular(L.T, Y.T, lower=False).T
res_prec = true_res(X_prec)
for s, x in zip(shifts, X_prec):
    assert np.allclose(x, np.linalg.solve(A + s * M, b), atol=1e-8)
assert res_prec[0] < 1e-8 and res_prec[1:].min() > 1e-3
_, it_pcg = pcg(A, b, np.zeros(n), Minv)
assert it_pcg < it_plain

# Krylov-space comparison and the affine criterion for a fixed preconditioner
s_test, m_test = 8.0, 5
As = A + s_test * I
sine_none = space_sine(krylov_basis(A, b, m_test), krylov_basis(As, b, m_test))
sine_guess = space_sine(krylov_basis(A, r0, m_test),
                        krylov_basis(As, r0 - s_test * x0, m_test))
sine_kin = space_sine(krylov_basis(A @ Minv, b, m_test),
                      krylov_basis(As @ Minv, b, m_test))
sine_si = space_sine(krylov_basis(A @ B, b, m_test),
                     krylov_basis(As @ B, b, m_test))
assert sine_none < 1e-8 and sine_si < 1e-8
assert sine_guess > 1e-3 and sine_kin > 1e-3


def affine_misfit(Mi):
    basis = np.column_stack([(A @ Mi).ravel(), I.ravel()])
    target = (As @ Mi).ravel()
    coef = np.linalg.solve(basis.T @ basis, basis.T @ target)
    return np.linalg.norm(target - basis @ coef) / np.linalg.norm(target)


fit_kin, fit_si = affine_misfit(Minv), affine_misfit(B)
assert fit_si < 1e-9 and fit_kin > 1e-4

# Shift-invert preconditioning
inv_shifts = 1 / (shifts - tau)
W, it_si, _ = multishift(B, b, inv_shifts)
res_si = true_res(inv_shifts[:, None] * (W @ B))
assert res_si.max() < 1e-8

# Chebyshev polynomial preconditioning with a matched polynomial for each shift
deg = 4
width = lam[-1] - lam[0]
t = Polynomial([(lam[-1] + lam[0]) / width, -2 / width])
cheb = 8 * t**4 - 8 * t**2 + 1
g = 1 - cheb / cheb(0.0)


def apply_poly(poly, target):
    out = poly.coef[-1] * target
    for coefficient in poly.coef[-2::-1]:
        out = A @ out + coefficient * target
    return out


gA = apply_poly(g, I)
gA = (gA + gA.T) / 2
eta = np.array([-g(-s) for s in shifts])
p_shift = [(g + e) // Polynomial([s, 1.0]) for s, e in zip(shifts, eta)]
Yp, it_poly, _ = multishift(gA, b, eta)
Xp = np.array([apply_poly(p, y) for p, y in zip(p_shift, Yp)])
res_poly = true_res(Xp)
assert res_poly.max() < 1e-8
assert it_poly < it_plain
products_poly = deg * it_poly + (deg - 1) * len(shifts)
outer = 6
yp, _, _ = multishift(gA, b, [0.0], maxit=outer)
xc, _, _ = multishift(A, b, [0.0], maxit=deg * outer)
e_poly = exact[0] - apply_poly(p_shift[0], yp[0])
e_cg = exact[0] - xc[0]
en_poly, en_cg = np.sqrt(e_poly @ A @ e_poly), np.sqrt(e_cg @ A @ e_cg)
assert en_cg <= en_poly * (1 + 1e-8)

# Separate solves, free to use their own guesses and preconditioners
separate = []
for s, x_old, x_ref in zip(shifts, old, exact):
    xs, k = pcg(A + s * I, b, x_old, np.linalg.inv(T + (c + s) * I))
    assert np.allclose(xs, x_ref, atol=1e-8)
    separate.append(k)

print(f"Grid points: {n}; spacing: {h:.2f} angstrom")
print(f"hbar^2/(2m): {kin:.5f} eV angstrom^2")
print(f"Lowest, highest eigenvalue: {lam[0]:.4f}, {lam[-1]:.3f} eV")
print(f"Condition number at zero shift: {lam[-1] / lam[0]:.2f}")
print(f"Residual tolerance (norm of b is 1): {TOL:.1e}")
print(f"Norm of warm guess x0: {np.linalg.norm(x0):.5f} 1/eV")
print(f"Zero-shift residual norm of x0: {np.linalg.norm(r0):.5f}")
for j, s in enumerate(shifts):
    print(f"Shift {s:.0f} eV: residual factor after {m} steps {zetas[j]:.4e}")
    print(f"  true residual, correct multishift: {res_plain[j]:.2e}")
    print(f"  warm start: internal {est_warm[j]:.2e}, true {res_warm[j]:.4e}")
    print(f"  true residual, naive preconditioner: {res_prec[j]:.4e}")
    print(f"  b.x exact, warm, naive prec. (1/eV): {b @ exact[j]:.6f}, "
          f"{b @ X_warm[j]:.6f}, {b @ X_prec[j]:.6f}")
    print(f"  cosine of old-solution residual with zero shift: {old_cos[j]:.5f}")
print(f"Space sine (dimension {m_test}, shift {s_test:.0f} eV), "
      f"plain: {sine_none:.1e}")
print(f"Space sine, common warm guess: {sine_guess:.4f}")
print(f"Space sine, kinetic preconditioner: {sine_kin:.4f}")
print(f"Space sine, shift-invert: {sine_si:.1e}")
print(f"Affine misfit, kinetic and shift-invert: {fit_kin:.4f}, {fit_si:.1e}")
print(f"Iterations, plain multishift: {it_plain}")
print(f"Iterations, naive warm multishift: {it_warm}")
print(f"Iterations, two-solve repair: {it_warm} + {it_second}")
print(f"Iterations, guess solved at {tau:.0f} eV: {it_tau}")
print(f"Iterations, {nd} deflated eigenvectors: {it_defl}")
print(f"Kinetic preconditioner energy c: {c:.1f} eV")
print(f"Iterations, preconditioned CG at zero shift: {it_pcg}")
print(f"Iterations, shift-invert at {tau:.0f} eV: {it_si}")
print(f"Iterations, degree-{deg} polynomial operator: {it_poly}")
print(f"A-products, polynomial multishift: {products_poly}")
print("Polynomial shifts eta:", ", ".join(f"{abs(e):.4f}" if abs(e) < 1e-12
                                          else f"{e:.4f}" for e in eta))
print(f"Energy-norm error after {deg * outer} products, CG: {en_cg:.4e} eV^-1/2")
print(f"Energy-norm error, polynomial: {en_poly:.4e} eV^-1/2")
print("Iterations, separate warm preconditioned solves:", separate)
print(f"Total iterations, separate solves: {sum(separate)}")
print("ALL CHECKS PASSED")
```

Output:

```
Grid points: 576; spacing: 0.50 angstrom
hbar^2/(2m): 3.80998 eV angstrom^2
Lowest, highest eigenvalue: 2.0031, 142.861 eV
Condition number at zero shift: 71.32
Residual tolerance (norm of b is 1): 1.0e-10
Norm of warm guess x0: 0.11875 1/eV
Zero-shift residual norm of x0: 0.03943
Shift 0 eV: residual factor after 10 steps 1.0000e+00
  true residual, correct multishift: 7.19e-11
  warm start: internal 7.55e-11, true 7.5519e-11
  true residual, naive preconditioner: 1.1273e-10
  b.x exact, warm, naive prec. (1/eV): 0.088435, 0.088435, 0.088435
  cosine of old-solution residual with zero shift: 1.00000
Shift 2 eV: residual factor after 10 steps 2.8975e-01
  true residual, correct multishift: 5.08e-14
  warm start: internal 1.24e-13, true 2.3751e-01
  true residual, naive preconditioner: 1.1256e-01
  b.x exact, warm, naive prec. (1/eV): 0.070301, 0.089072, 0.064090
  cosine of old-solution residual with zero shift: 0.99839
Shift 8 eV: residual factor after 10 steps 2.5059e-02
  true residual, correct multishift: 1.60e-15
  warm start: internal 2.52e-19, true 9.5003e-01
  true residual, naive preconditioner: 2.6331e-01
  b.x exact, warm, naive prec. (1/eV): 0.046877, 0.089904, 0.036999
  cosine of old-solution residual with zero shift: 0.99209
Shift 32 eV: residual factor after 10 steps 1.2975e-04
  true residual, correct multishift: 5.34e-16
  warm start: internal 3.83e-32, true 3.8001e+00
  true residual, naive preconditioner: 3.9928e-01
  b.x exact, warm, naive prec. (1/eV): 0.021500, 0.090822, 0.014260
  cosine of old-solution residual with zero shift: 0.97950
Space sine (dimension 5, shift 8 eV), plain: 4.5e-14
Space sine, common warm guess: 0.7772
Space sine, kinetic preconditioner: 0.9982
Space sine, shift-invert: 6.4e-14
Affine misfit, kinetic and shift-invert: 0.1511, 1.7e-12
Iterations, plain multishift: 77
Iterations, naive warm multishift: 67
Iterations, two-solve repair: 67 + 55
Iterations, guess solved at 4 eV: 73
Iterations, 10 deflated eigenvectors: 49
Kinetic preconditioner energy c: 5.0 eV
Iterations, preconditioned CG at zero shift: 26
Iterations, shift-invert at 4 eV: 20
Iterations, degree-4 polynomial operator: 23
A-products, polynomial multishift: 104
Polynomial shifts eta: 0.0000, 0.3739, 1.8050, 13.8402
Energy-norm error after 24 products, CG: 1.9547e-04 eV^-1/2
Energy-norm error, polynomial: 5.4501e-04 eV^-1/2
Iterations, separate warm preconditioned solves: [22, 18, 13, 9]
Total iterations, separate solves: 62
ALL CHECKS PASSED
```
